# Zero-Point Stretching Amplitude of an Si-H Bond, with Its Anharmonic Correction: verification in Python

```python
"""
Result under test: the zero-point rms stretching amplitude of an Si-H bond,
    sigma = sqrt(hbar / (2 mu omega)),  about 0.09 angstrom at 2100 cm^-1,
with mu the diatomic reduced mass and omega = 2 pi c (wavenumber).
Program units: angstrom, eV, u (atomic mass unit); wavenumbers in cm^-1.
H2U = hbar^2 / (1 u * 1 angstrom^2) in eV, so sigma^2 = H2U / (2 mu quantum),
where quantum = hbar omega in eV and the spring constant is mu quantum^2 / H2U.
Corrections sized: heat, Morse anharmonicity, silicon lattice, bending.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, erfc, polygamma

H2U = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e
EV_PER_CM = const.h * const.c * 100 / const.e
KB = const.k / const.e

# Inputs: atomic weights, and rough typical values for the bond
M_H, M_SI = 1.008, 28.085
NU, NU_BEND, NU_LATTICE = 2100.0, 640.0, 520.0
BOND, WELL, TEMP = 1.48, 3.5, 400.0


def rms_formula(mass, wavenumber):
    return np.sqrt(H2U / (2 * mass * wavenumber * EV_PER_CM))


def grid_levels(potential, mass, half_width=2.0, points=401):
    """Diagonalize -(hbar^2/2m) d^2/dx^2 + V(x) in a sinc basis."""
    x = np.linspace(-half_width, half_width, points)
    dx = x[1] - x[0]
    diff = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
    ham = H2U / (2 * mass * dx**2) * kinetic + np.diag(potential(x))
    energies, vectors = np.linalg.eigh(ham)
    return x, energies, vectors


def mean_and_rms(x, vector):
    prob = vector**2
    mean = np.sum(prob * x)
    return mean, np.sqrt(np.sum(prob * (x - mean)**2))


def chain_modes(k_bond, k_lattice, n_si):
    """H - Si - ... - Si - wall: mode quanta and rms change of H-Si distance."""
    masses = np.array([M_H] + [M_SI] * n_si)
    hess = np.zeros((n_si + 1, n_si + 1))
    for i in range(n_si):
        spring = k_bond if i == 0 else k_lattice
        hess[i, i] += spring
        hess[i + 1, i + 1] += spring
        hess[i, i + 1] -= spring
        hess[i + 1, i] -= spring
    hess[-1, -1] += k_lattice
    w2, modes = np.linalg.eigh(hess / np.sqrt(np.outer(masses, masses)))
    quanta = np.sqrt(np.clip(w2, 0, None) * H2U)
    relative = modes[0] / np.sqrt(M_H) - modes[1] / np.sqrt(M_SI)
    moving = quanta > 1e-6
    # a free translation must leave the bond length unchanged
    assert np.all(np.abs(relative[~moving]) < 1e-6)
    variance = np.sum(H2U / (2 * quanta[moving]) * relative[moving]**2)
    return quanta, np.sqrt(variance)


# Main estimate
mu = M_H * M_SI / (M_H + M_SI)
quantum = NU * EV_PER_CM
omega = 2 * np.pi * const.c * 100 * NU
spring = mu * quantum**2 / H2U
sigma = rms_formula(mu, NU)
coefficient = H2U / (2 * EV_PER_CM)

# SI evaluation checks the unit conversions
sigma_si = np.sqrt(const.hbar / (2 * mu * const.atomic_mass * omega)) * 1e10
assert abs(sigma_si / sigma - 1) < 1e-9

# Two free masses on the same spring: frequency and amplitude from normal modes
two_quanta, two_rms = chain_modes(spring, 0.0, 1)
assert abs(two_quanta[-1] / quantum - 1) < 1e-9
assert abs(two_rms / sigma - 1) < 1e-9

# Schroedinger equation on a grid at several wavenumbers
for nu_test in (2000.0, NU, 2250.0):
    k_test = mu * (nu_test * EV_PER_CM)**2 / H2U
    x, en, vec = grid_levels(lambda s: 0.5 * k_test * s**2, mu)
    assert abs(en[0] / (0.5 * nu_test * EV_PER_CM) - 1) < 1e-7
    assert abs(mean_and_rms(x, vec[:, 0])[1] / rms_formula(mu, nu_test) - 1) < 1e-7
assert round(sigma, 2) == 0.09

# Energy share and turning points, from the grid ground state at 2100 cm^-1
x, en, vec = grid_levels(lambda s: 0.5 * spring * s**2, mu)
potential_energy = np.sum(vec[:, 0]**2 * 0.5 * spring * x**2)
assert abs(potential_energy / en[0] - 0.5) < 1e-7
turning = np.sqrt(2 * en[0] / spring)
assert abs(turning / (np.sqrt(2) * sigma) - 1) < 1e-7
step = x[1] - x[0]


def density(s):
    return np.dot(vec[:, 0], np.sinc((s - x) / step))**2 / step


inside = quad(density, -turning, turning)[0]
outside = erfc(1.0)
assert abs(1 - inside - outside) < 1e-6


# Heat: closed form against a Boltzmann sum, tested on the soft bend
def thermal_factor(wavenumber, temperature):
    return np.sqrt(1 / np.tanh(wavenumber * EV_PER_CM / (2 * KB * temperature)))


k_bend = M_H * (NU_BEND * EV_PER_CM)**2 / H2U
x, en, vec = grid_levels(lambda s: 0.5 * k_bend * s**2, M_H)
weights = np.exp(-(en[:20] - en[0]) / (KB * TEMP))
squares = np.array([np.sum(vec[:, n]**2 * x**2) for n in range(20)])
for n in range(6):
    assert abs(squares[n] / squares[0] - (2 * n + 1)) < 1e-5
hot_grid = np.sqrt(np.sum(weights * squares) / np.sum(weights))
bend_zero = rms_formula(M_H, NU_BEND)
bend_hot = bend_zero * thermal_factor(NU_BEND, TEMP)
assert abs(hot_grid / bend_hot - 1) < 1e-6
sigma_hot = sigma * thermal_factor(NU, TEMP)
sigma_classical = np.sqrt(KB * TEMP / spring)

# Morse well with the same fundamental
quantum_e = WELL * (1 - np.sqrt(1 - 2 * quantum / WELL))
a = np.sqrt(mu * quantum_e**2 / H2U / (2 * WELL))
lam = 2 * WELL / quantum_e
morse_rms = np.sqrt(polygamma(1, 2 * lam - 1)) / a
morse_mean = (np.log(2 * lam) - digamma(2 * lam - 1)) / a
x, en, vec = grid_levels(lambda s: WELL * (1 - np.exp(-a * s))**2, mu)
grid_mean, grid_rms = mean_and_rms(x, vec[:, 0])
assert abs((en[1] - en[0]) / quantum - 1) < 1e-6
assert abs(grid_rms / morse_rms - 1) < 1e-6
assert abs(grid_mean / morse_mean - 1) < 1e-5

# Silicon tied to a chain whose highest phonon is NU_LATTICE
k_lattice = M_SI * (NU_LATTICE * EV_PER_CM)**2 / H2U / 4


def tuned_chain(n_si):
    k_fit = brentq(lambda k: chain_modes(k, k_lattice, n_si)[0][-1] - quantum,
                   0.5 * spring, 1.5 * spring, xtol=1e-12)
    return k_fit, chain_modes(k_fit, k_lattice, n_si)[1]


k_short, rms_short = tuned_chain(30)
k_long, rms_long = tuned_chain(60)
assert abs(rms_long - rms_short) < 1e-5
sigma_fixed_si = rms_formula(M_H, NU)
# the model chain matters less than the choice between mu and m_H
assert abs(rms_long - sigma) < sigma - sigma_fixed_si

# At fixed angular stiffness the bend zero-point energy (two directions) falls
# as 1/r and pushes outward. The stretch is harmonic here, and sigma falls; in
# the Morse well above, the same push would raise sigma by about 0.3 %.
bend_quantum = NU_BEND * EV_PER_CM
x, en, vec = grid_levels(
    lambda s: 0.5 * spring * s**2 + bend_quantum * BOND / (BOND + s), mu, 1.0)
push_mean, push_rms = mean_and_rms(x, vec[:, 0])
push_formula = bend_quantum / (BOND * spring)
assert abs(push_mean / push_formula - 1) < 0.02  # leading order in x/r


def percent(value):
    return 100 * (value / sigma - 1)


print(f"Hydrogen mass: {M_H:.3f} u")
print(f"Silicon mass: {M_SI:.3f} u")
print(f"Reduced mass: {mu:.4f} u")
print(f"Stretch wavenumber: {NU:.0f} cm^-1")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"Energy of 1 cm^-1: {EV_PER_CM:.5e} eV")
print(f"Vibrational quantum: {quantum:.4f} eV")
print(f"Zero-point energy: {quantum / 2:.4f} eV")
print(f"hbar^2/(u angstrom^2): {H2U:.5e} eV")
print(f"Spring constant: {spring:.2f} eV/angstrom^2")
print(f"Coefficient C: {coefficient:.3f} angstrom^2 u cm^-1")
print(f"Variance sigma^2: {sigma**2:.5f} angstrom^2")
print(f"RMS amplitude sigma: {sigma:.4f} angstrom")
print(f"RMS amplitude sigma: {sigma / 10:.5f} nm")
print(f"Sigma at 2000 cm^-1: {rms_formula(mu, 2000):.4f} angstrom")
print(f"Sigma at 2250 cm^-1: {rms_formula(mu, 2250):.4f} angstrom")
print(f"Classical turning point: {turning:.4f} angstrom")
print(f"Probability beyond turning points: {outside:.4f}")
print(f"Rough bond length: {BOND:.2f} angstrom")
print(f"Sigma / bond length: {100 * sigma / BOND:.1f} %")
print(f"Use temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {KB * TEMP:.4f} eV")
print(f"Heat, change of sigma: {percent(sigma_hot):.3f} %")
print(f"Classical thermal rms: {sigma_classical:.4f} angstrom")
print(f"Rough Morse well depth: {WELL:.1f} eV")
print(f"Morse harmonic wavenumber: {quantum_e / EV_PER_CM:.0f} cm^-1")
print(f"Morse range parameter a: {a:.3f} 1/angstrom")
print(f"Morse lambda: {lam:.2f}")
print(f"Morse rms amplitude: {morse_rms:.4f} angstrom")
print(f"Morse, change of sigma: {percent(morse_rms):.2f} %")
print(f"Morse shift of mean length: {morse_mean:.4f} angstrom")
print(f"Rough lattice phonon top: {NU_LATTICE:.0f} cm^-1")
print(f"Si-Si chain spring: {k_lattice:.2f} eV/angstrom^2")
print(f"Retuned Si-H spring: {k_long:.2f} eV/angstrom^2")
print(f"Chain rms, 60 Si atoms: {rms_long:.4f} angstrom")
print(f"Chain, change of sigma: {percent(rms_long):.3f} %")
print(f"Chain rms shift, 30 to 60 Si: {rms_long - rms_short:.1e} angstrom")
print(f"Sigma with fixed Si: {sigma_fixed_si:.4f} angstrom")
print(f"Fixed Si, change of sigma: {percent(sigma_fixed_si):.2f} %")
print(f"Rough bend wavenumber: {NU_BEND:.0f} cm^-1")
print(f"Bend rms per direction, 0 K: {bend_zero:.3f} angstrom")
print(f"Bend rms per direction, 400 K: {bend_hot:.3f} angstrom")
print(f"Bend push on mean length, 0 K: {push_mean:.4f} angstrom")
print(f"Bend push, change of sigma, harmonic stretch: {percent(push_rms):.2f} %")
print("all tests passed")
```

It prints:

```
Hydrogen mass: 1.008 u
Silicon mass: 28.085 u
Reduced mass: 0.9731 u
Stretch wavenumber: 2100 cm^-1
Angular frequency: 3.9557e+14 rad/s
Energy of 1 cm^-1: 1.23984e-04 eV
Vibrational quantum: 0.2604 eV
Zero-point energy: 0.1302 eV
hbar^2/(u angstrom^2): 4.18016e-03 eV
Spring constant: 15.78 eV/angstrom^2
Coefficient C: 16.858 angstrom^2 u cm^-1
Variance sigma^2: 0.00825 angstrom^2
RMS amplitude sigma: 0.0908 angstrom
RMS amplitude sigma: 0.00908 nm
Sigma at 2000 cm^-1: 0.0931 angstrom
Sigma at 2250 cm^-1: 0.0877 angstrom
Classical turning point: 0.1284 angstrom
Probability beyond turning points: 0.1573
Rough bond length: 1.48 angstrom
Sigma / bond length: 6.1 %
Use temperature: 400 K
Thermal energy kT: 0.0345 eV
Heat, change of sigma: 0.052 %
Classical thermal rms: 0.0467 angstrom
Rough Morse well depth: 3.5 eV
Morse harmonic wavenumber: 2185 cm^-1
Morse range parameter a: 1.562 1/angstrom
Morse lambda: 25.84
Morse rms amplitude: 0.0904 angstrom
Morse, change of sigma: -0.50 %
Morse shift of mean length: 0.0188 angstrom
Rough lattice phonon top: 520 cm^-1
Si-Si chain spring: 6.98 eV/angstrom^2
Retuned Si-H spring: 15.77 eV/angstrom^2
Chain rms, 60 Si atoms: 0.0908 angstrom
Chain, change of sigma: 0.004 %
Chain rms shift, 30 to 60 Si: 1.6e-12 angstrom
Sigma with fixed Si: 0.0892 angstrom
Fixed Si, change of sigma: -1.75 %
Rough bend wavenumber: 640 cm^-1
Bend rms per direction, 0 K: 0.162 angstrom
Bend rms per direction, 400 K: 0.179 angstrom
Bend push on mean length, 0 K: 0.0034 angstrom
Bend push, change of sigma, harmonic stretch: -0.12 %
all tests passed
```
